# Conductance of a One-Channel Contact Between Normal and Superconducting Electrodes, part 2

A filament with one channel, available to both spins, joins a normal metal to a superconductor with s-wave gap $\Delta>0$ and phase $\varphi$. An arriving electron can return as a hole (Andreev reflection). The conductance is sought.

Energy $E$ is measured from the Fermi level. $T$ is the normal-state transmission of the whole contact, and $R=1-T$. Scattering is elastic, phase-coherent and spin-independent. If the superconducting side has many modes, there must also be no magnetic flux through the normal region.

The matrix $s$ relates outgoing to incoming electron amplitudes. Side 1 faces the normal electrode, side 2 the superconductor. At the Fermi level holes scatter with $s^*$.

Near wave number $+k_F$ the spin-up electron has amplitude $u=e^{ik_Fx}f(x)$ and the spin-down hole $w=e^{ik_Fx}g(x)$. In the superconductor $f,g\propto e^{-\kappa x}$. The other branch lies near $-k_F$. With $v_F=\hbar k_F/m$ and $E_F=\hbar^2k_F^2/2m$, the Andreev approximation drops a term smaller by the factor $\Delta/(2\hbar k_Fv_F)=\Delta/(4E_F)$.

At $E=0$ a clean interface converts an electron to a hole with amplitude $-ie^{-i\varphi}$, and a hole to an electron with amplitude $-ie^{i\varphi}$. A round trip between filament and superconductor gives the factor $-R$. The bounce sum for electrons reaching the superconductor, and the resulting reflection amplitudes and probabilities, are

$$a=s_{21}\left(1-R+R^2-\cdots\right)=\frac{s_{21}}{1+R}=\frac{s_{21}}{2-T},$$
$$r_{he}=-ie^{-i\varphi}\,\frac{s_{12}^*s_{21}}{2-T},\qquad R_{he}=|r_{he}|^2=\frac{T^2}{(2-T)^2},$$
$$r_{ee}=s_{11}\left(1+\frac{T}{2-T}\right)=\frac{2s_{11}}{2-T},\qquad R_{ee}=\frac{4(1-T)}{(2-T)^2}.$$

The lattice calculation solves the Bogoliubov–de Gennes equations on a chain of sites by matching waves, without the Andreev approximation.

**Q.** A probability is not a conductance. You have two spins, electrons and holes, and a charge of two per event. I expect a factor of two to be counted twice.

**A.** Count within one set of equations, that of spin-up electrons and spin-down holes. Over all energies it already contains both spins, because a spin-down hole at $E$ is a missing spin-down electron at $-E$. No further spin factor is allowed.

Let $e>0$, and let the voltage raise the electron energies of the normal electrode by $eV$. With the Fermi function $f$, incoming electrons have occupation $f_e=f(E-eV)$. Incoming holes have occupation $f_h=1-f(-E-eV)=f(E+eV)$. A channel delivers particles at the rate $dE/h$ per energy interval, times the occupation.

Below the gap an incoming electron contributes $1-R_{ee}+R_{he}=2R_{he}$ to the transferred charge, in units of $e$. The incoming electron counts as one, a returning electron subtracts one, and a returning hole adds one. An incoming hole contributes the same with the opposite sign, since by unitarity the probability of conversion from hole to electron is also $R_{he}$. Hence

$$I=\frac{2e}{h}\int dE\,R_{he}\,[f(E-eV)-f(E+eV)].$$

At zero temperature the bracket is one for $|E|<eV$ and zero elsewhere, so the window has width $2eV$. For $V\to0$,

$$G_{NS}=\frac{I}{V}=\frac{4e^2}{h}R_{he}=\frac{4e^2}{h}\,\frac{T^2}{(2-T)^2}.$$

One factor of two is the charge of a pair. The other is the width of the window, which stands for the two spins.

**Q.** So the superconductor doubles the conductance?

**A.** It does so at $T=1$, where $G_{NS}=4e^2/h$ and the normal value is $2e^2/h$. In general, with $G_N=(2e^2/h)T$,

$$\frac{G_{NS}}{G_N}=\frac{2T}{(2-T)^2}.$$

This equals one when $2T=4-4T+T^2$, that is $T^2-6T+4=0$. The root below one is $T=3-\sqrt5\approx0.764$. A contact with lower transmission conducts less with the superconductor than without it. For $T\ll1$ the result is $(e^2/h)T^2$, because two electrons must cross.

**Q.** You insisted on spin-independent scattering. What happens if that fails while both spins keep the same $T$?

**A.** The formula can then fail too. Take a point barrier $U\delta(x)$ and set $b=U/\hbar v_F$. Continuity gives $1+r=t$. The jump of the derivative gives $ik_F(t-1+r)=(2mU/\hbar^2)t$. Inserting $r=t-1$ leads to $t(1+ib)=1$, so

$$t=\frac1{1+ib},\qquad r=\frac{-ib}{1+ib},\qquad T=\frac1{1+b^2}.$$

Now give spin down the opposite barrier, $b\to-b$. Its transmission is unchanged. The hole is reflected with $[ib/(1-ib)]^*=-ib/(1+ib)$. In the bounce sum, $1+R$ is replaced by

$$1+\left(\frac{-ib}{1+ib}\right)^2=\frac{(1+ib)^2-b^2}{(1+ib)^2}=\frac{1-2b^2+2ib}{(1+ib)^2}.$$

Its squared modulus is $[(1-2b^2)^2+4b^2]/(1+b^2)^2=(1+4b^4)/(1+b^2)^2$. The two crossings give $T^2=1/(1+b^2)^2$, so $R_{he}=1/(1+4b^4)$. With equal barriers it is $1/(1+2b^2)^2$. At $T=0.5714$, where $b^2=0.75$, the lattice calculation gives 0.3077 for opposite barriers and 0.1600 for equal ones, as these expressions do. In this case the spin dependence raises the conductance.

**Q.** And the Andreev approximation, with a barrier present?

**A.** It was tested on the chain with 25 random barriers. Each had four sites, with potentials within 1.2 hopping energies of zero, and the electrodes had different band fillings. $T$ came from a separate normal-state calculation. The largest deviation of $R_{he}$ from the formula was $5.4\times10^{-3}$ for a gap of $10^{-2}$ hopping energies, and $5.4\times10^{-5}$ for a gap of $10^{-4}$. These are absolute differences between probabilities. At these two gaps the error scales with the gap.

**Q.** Experiments have a temperature and a voltage. How quickly does the result change?

**A.** At energy $E=\varepsilon\Delta$ the decaying wave near $+k_F$ obeys $i\hbar v_F\kappa f+\Delta e^{i\varphi}g=Ef$ and $-i\hbar v_F\kappa g+\Delta e^{-i\varphi}f=Eg$. Eliminating $f$ and $g$ gives $(\hbar v_F\kappa)^2=\Delta^2-E^2$. Thus $g=\alpha e^{-i\varphi}f$ with

$$\alpha=\varepsilon-i\sqrt{1-\varepsilon^2}.$$

The other branch gives $f=\alpha e^{i\varphi}g$. If $s$ hardly changes over the gap, a round trip now brings $\alpha^2R$ in place of $-R$. The same sums as before give

$$|r_{he}|=\frac{|\alpha|T}{|1-\alpha^2R|},\qquad |r_{ee}|=\frac{\sqrt R\,|1-\alpha^2|}{|1-\alpha^2R|}.$$

The second follows from $r_{ee}=s_{11}[1-\alpha^2T/(1-\alpha^2R)]$ and $R+T=1$. Below the gap $|\alpha|=1$ and the real part of $\alpha^2$ is $2\varepsilon^2-1$, so

$$|1-\alpha^2R|^2=1+R^2-2R(2\varepsilon^2-1)=(2-T)^2-4R\varepsilon^2 .$$

For small $\varepsilon$ the conductance therefore rises by the relative amount $c\,\varepsilon^2$, with $c=4R/(2-T)^2$. At zero temperature $\varepsilon=eV/\Delta$ gives the change of $dI/dV$. At temperature $\Theta$ and zero bias, $\varepsilon^2$ is averaged with the weight $-df/dE$. With $x=E/k_B\Theta$, integration by parts gives

$$\langle x^2\rangle=4\int_0^\infty\frac{x\,dx}{e^x+1}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

The leading relative change is $c\,(\pi^2/3)(k_B\Theta/\Delta)^2$.

**Q.** Put numbers in. What would a memory filament show?

**A.** Take a one-channel filament on a vanadium electrode, with a rough gap of 0.8 meV. In weak-coupling theory, where $\Delta=1.764\,k_B\Theta_c$, this corresponds to a critical temperature of 5.3 K. The contact is at 0.3 K. Let the formed filament have $T=0.8$ and the ruptured one $T=0.02$. With $2e^2/h=77.48$ µS, the formed state has

$$G_N=0.8\times77.48=61.98\ \mu{\rm S},$$
$$G_{NS}=2\times77.48\times(0.8/1.2)^2=68.9\ \mu{\rm S}.$$

The ruptured state has $G_N=1.550$ µS and

$$G_{NS}=2\times77.48\times(0.02/1.98)^2=0.0158\ \mu{\rm S}.$$

The on/off ratio is 40 in the normal state and about 4360 with the superconductor. The formed state gains 11 %, and the ruptured state falls to about 1 % of its normal conductance.

Here $k_B\Theta/\Delta=0.3/(1.764\times5.3)=0.032$, and $c$ is 0.56 and 1.00 in the two states. The estimate for temperature is 0.19 % and 0.34 %, and the full thermal integral gives 0.19 % and 0.35 %. A bias of 50 µV has $\varepsilon=0.0625$ and changes $dI/dV$ by 0.22 % and 0.39 %.

**Q.** A ratio of 4360 depends on a very small off current. A slight imperfection of the gap could spoil it.

**A.** It can. Describe the imperfection by $E\to E+i\Gamma$ in the superconductor, and set $\gamma=\Gamma/\Delta$. At the Fermi level $\alpha=-iq$ with $q=\sqrt{1+\gamma^2}-\gamma\approx1-\gamma$. Electrons can now enter as excitations, so the charge per incoming electron must be kept as $1-R_{ee}+R_{he}$:

$$1-R_{ee}+R_{he}=\frac{(1+q^2R)^2-R(1+q^2)^2+q^2T^2}{(1+q^2R)^2}.$$

The first two terms of the numerator are $1+q^4R^2-R-q^4R=T(1-q^4R)$. To first order in $\gamma$, $q^2=1-2\gamma$ and $q^4=1-4\gamma$. The numerator becomes $T(2T+4\gamma R-2\gamma T)$, and the denominator $(2-T-2\gamma R)^2$. Relative to $\gamma=0$ the conductance changes by

$$\gamma\left(\frac{2R}{T}-1+\frac{4R}{2-T}\right).$$

For $\gamma=0.01$ this is 0.2 % in the formed state and 99 % in the ruptured state, in agreement with the full expression. This splits into a one-electron part, $1-R_{ee}-R_{he}$, which adds $\gamma(2R/T+1)$, and a change of the pair part $2R_{he}$ by $\gamma[4R/(2-T)-2]$. The one-electron part is tunnelling into the few states left in the gap. For small $T$ its contribution to the conductance is proportional to $T$, while that of the pairs is proportional to $T^2$. A smearing of 1 % thus doubles the off conductance and halves the on/off ratio, to about 2200.

**Q.** Suppose the memory cell is read at 0.1 V, not at 50 µV.

**A.** At 0.1 V the bias is 125 times the gap. For $\varepsilon$ beyond one, $\alpha$ is real with $|\alpha|<1$, and it tends to zero at high energy. Then $1-R_{ee}+R_{he}\to1-R=T$, which is the normal value. Both contributions of the normal electrode, from electrons and from holes, combine to

$$I=\frac{2e}{h}\int_0^{eV}(1-R_{ee}+R_{he})\,dE$$

at zero temperature. This holds because the hole terms at $E$ repeat the electron terms at $-E$. With $T$ held constant and no heating, $I/V$ at 0.1 V is 62.4 µS and 1.55 µS. The ratio is back at 40. The large ratio belongs to readings well below the gap voltage of 0.8 mV. For a clean gap at zero temperature, the ratio of the two values of $I/V$ is still about 4170 at 0.4 mV, but it has fallen to about 1060 at 0.8 mV.

**Q.** How would I know that the filament has one channel?

**A.** Measure both conductances. From $g=G_{NS}/(4e^2/h)$ one has $\sqrt g=T/(2-T)$, so

$$T=\frac{2\sqrt g}{1+\sqrt g}.$$

For one channel with a clean gap, spin-independent scattering and no magnetic flux through the contact region in the superconducting measurement, this must agree with $T=G_N/(2e^2/h)$. The test is best made in the formed state. In the ruptured state a gap smearing of 1 % would by itself give $T\approx0.028$ instead of 0.02. Suppose that the same $G_N$ of 61.98 µS came from two channels that do not mix, each with $T=0.4$. Their contributions add, and $G_{NS}=2\times2\times77.48\times(0.4/1.6)^2=19.4$ µS instead of 68.9 µS. The normal conductance alone cannot tell the two cases apart.

**Q.** What else have you neglected in these numbers?

**A.** The ratio $\Delta/E_F$ is $1.6\times10^{-4}$ for a rough Fermi energy of 5 eV. Slow electrons make the Andreev approximation less accurate, but for $v_F=2\times10^5$ m/s and $k_F=10^{10}$ m$^{-1}$ the factor $\Delta/(2\hbar k_Fv_F)$ is still only $3\times10^{-4}$. For a filament 5 nm long and a rough velocity of $2\times10^5$ m/s, the electron and hole wave numbers differ by $2E/\hbar v_F$. At 50 µeV this gives a phase of 0.004 rad over the length. It vanishes at zero bias. If that length lies between the barrier and the superconductor, the phase adds to $\varepsilon=0.0625$ and raises the bias corrections from 0.22 % and 0.39 % to 0.24 % and 0.44 %. A series resistance of 100 Ω lowers the measured conductance of the formed state by about 0.7 %.

The leads also have quantum voltage noise. A pair that crosses acquires the fluctuating phase $\eta=(2e/\hbar)\int V\,dt$. At zero temperature a resistance $Z$ has voltage noise $\hbar\omega Z\,d\omega/\pi$, so

$$\langle\eta^2\rangle=\frac{4e^2}{\hbar^2}\int\frac{\hbar\omega Z}{\pi\omega^2}\,d\omega=\frac{8Ze^2}{h}\ln\frac{\omega_{\max}}{\omega_{\min}}.$$

For Gaussian noise the amplitude of weak pair tunnelling falls by $e^{-\langle\eta^2\rangle/2}$, and the rate by $e^{-\langle\eta^2\rangle}$. For $Z=100$ Ω the prefactor is 0.031, so each decade of frequency costs about 7 %. If the frequencies are cut off at $k_B\Theta/\hbar$ and $\Delta/\hbar$, there are about 1.5 decades at 0.3 K. The loss is then of order 10 %, and it grows as the temperature falls. This is an estimate for the ruptured state. It exceeds the corrections from temperature and small bias.

**Q.** Does any of this describe a working memory?

**A.** It describes a low-temperature measurement on a memory contact. At room temperature vanadium is normal. The value $G_N$ then applies if scattering in the contact remains elastic and the transmission varies little over several $k_B\Theta$ around the Fermi level. The transmissions of the formed and ruptured states are assumed values, and a real ruptured state may conduct far less. The gap of 0.8 meV is a rough value for clean vanadium, and a disordered surface beside an oxide may have a smaller or smeared gap. The single channel is also in doubt, since a filament of a transition metal may have several. In the two-channel example above, this lowers the predicted formed conductance by a factor of 3.6 at fixed $G_N$. For the ruptured state, two equal channels that do not mix would halve the predicted superconducting conductance at fixed $G_N$. This matters as much as the factor of two found for 1 % smearing. The remaining figures are in the numerical output.

## Table of computed values

```
TESTS (dimensionless)
clean-interface amplitude error      2.2e-11
bounce sum, largest error            9.0e-15
lattice error, gap/hopping = 1e-2    5.4e-03
lattice error, gap/hopping = 1e-4    5.4e-05
finite-energy formula, largest error 3.3e-06
T = 0.3618: R_he lattice 0.04878, formula 0.04878
T = 0.8243: R_he lattice 0.49149, formula 0.49154
T = 0.8437: R_he lattice 0.53243, formula 0.53242
T = 0.6315: R_he lattice 0.21296, formula 0.21294
spin test: T = 0.5714, R_he same barrier 0.1600, opposite 0.3077
EXAMPLE INPUTS (rough typical values)
gap 0.8 meV, temperature 0.3 K, small bias 50.0 uV
weak-coupling critical temperature   5.3 K
G0 = 2e^2/h                          77.481 uS
T where G_NS = G_N                   0.7639
FORMED STATE, T = 0.8
  R_he                               4.4444e-01
  G_N                                61.9847 uS
  G_NS                               68.87193 uS
  G_NS / G_N                         1.11111
  change of G_NS from temperature    0.192 %
  change of dI/dV from small bias    0.217 %
  change from 1 % gap smearing       0.16 %
  I/V at 0.1 V                       62.4062 uS
RUPTURED STATE, T = 0.02
  R_he                               1.0203e-04
  G_N                                1.5496 uS
  G_NS                               0.01581 uS
  G_NS / G_N                         0.01020
  change of G_NS from temperature    0.349 %
  change of dI/dV from small bias    0.392 %
  change from 1 % gap smearing       98.95 %
  I/V at 0.1 V                       1.5497 uS
COMPARISON AND NEGLECTED EFFECTS
on/off ratio, normal                 40.0
on/off ratio, superconducting        4356
G_NS if two channels have T = 0.4    19.370 uS
gap / Fermi energy (5.0 eV)          1.6e-04
electron-hole phase, 5.0 nm, 2e+05 m/s  3.8e-03 rad
series 100 ohm times formed G_NS     0.69 %
pair-tunnelling exponent 8 Z e^2/h, Z = 100 ohm  0.0310
```
